# Anharmonicity of a Single-Channel Gatemon from the Short-Junction Andreev Energy: test program

```python
# Result under test: a capacitively shunted short superconducting junction with
# one channel of transmission T has, for E_J >> E_C, the anharmonicity
#     alpha = E_12 - E_01 = -E_C (1 - 3T/4) + higher orders in s,
# where V(phi) = -gap*sqrt(1 - T sin^2(phi/2)), E_J = gap*T/4, E_C = e^2/(2C),
# s = sqrt(2 E_C/E_J) is the zero-point variance of the phase phi.
# Next order: alpha = -E_C [a + s (17 a^2/16 - b/2)],
# a = 1 - 3T/4, b = 1 - 15T/4 + 45T^2/16.
import numpy as np
import mpmath as mp
from scipy.linalg import toeplitz, eigvalsh
from scipy import constants as const

PHASE = 2 * np.pi * np.arange(4096) / 4096


def andreev(phase, T):
    """Bound-state energy in units of the gap."""
    return np.sqrt(np.maximum(0.0, 1 - T * np.sin(phase / 2) ** 2))


def quartic(T):
    return 1 - 3 * T / 4


def sextic(T):
    return 1 - 15 * T / 4 + 45 * T ** 2 / 16


def slope(T):
    return 17 * quartic(T) ** 2 / 16 - sextic(T) / 2


def qubit(potential, charging, offset=0.0, cut=60):
    """E_01 and anharmonicity from the full periodic potential, charge basis."""
    harmonics = np.fft.fft(potential).real / len(potential)
    n = np.arange(-cut, cut + 1)
    H = toeplitz(harmonics[:2 * cut + 1]) + np.diag(4 * charging * (n - offset) ** 2)
    e = eigvalsh(H)[:3]
    return e[1] - e[0], e[2] - 2 * e[1] + e[0]


def matsubara_energy(phase, T, length):
    """E(phi)-E(0) in units of the gap; length in units of hbar v_F/gap."""
    x, w = np.polynomial.legendre.leggauss(300)
    u, w = 12.5 * (x + 1), 12.5 * w
    q = np.exp(-2 * u - 2 * length * np.sinh(u))
    depth = np.outer(T * np.sin(np.atleast_1d(phase) / 2) ** 2, 4 * q / (1 + q) ** 2)
    return -(np.log1p(-depth) @ (w * np.cosh(u))) / np.pi


def chain(phase, gap, sites, normal, bond):
    """BdG chain, hopping 1, half filling, one altered bond in the middle.
    Returns ground energy and lowest positive level in units of the gap."""
    N = 2 * sites
    hop = -np.ones(N - 1)
    hop[sites - 1] = -bond
    h = np.diag(hop, 1) + np.diag(hop, -1)
    pair = gap * np.exp(0.5j * phase * np.where(np.arange(N) < sites, 1, -1))
    pair[sites - normal:sites + normal] = 0
    H = np.block([[h, np.diag(pair)], [np.diag(pair.conj()), -h]])
    e = eigvalsh(H)
    return e[e < 0].sum() / gap, e[e > 0].min() / gap


# --- Bound states from random time-reversal-symmetric scattering matrices
rng = np.random.default_rng(3)
for _ in range(20):
    U = np.linalg.qr(rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2)))[0]
    S = U @ U.T
    phi = rng.uniform(0.2, 3.0)
    rA = np.diag(np.exp([0.5j * phi, -0.5j * phi]))
    theta = np.angle(np.linalg.eigvals(rA.conj() @ S.conj() @ rA @ S))
    assert np.allclose(np.cos(theta / 2), andreev(phi, abs(S[0, 1]) ** 2), atol=1e-7)

# --- Microscopic chain: total phase energy and bound level.
# Tolerance 0.03 gap: corrections of order gap/hopping (with a logarithm)
# and leads of about three coherence lengths.
bond2 = 0.6
T_chain = 4 * bond2 / (1 + bond2) ** 2
phi_chain = 0.75 * np.pi
expected = 1 - andreev(phi_chain, T_chain)
chain_error = []
for gap, sites in ((0.04, 150), (0.02, 300)):
    e0, _ = chain(0.0, gap, sites, 0, np.sqrt(bond2))
    e1, level = chain(phi_chain, gap, sites, 0, np.sqrt(bond2))
    chain_rise = e1 - e0
    chain_error.append(abs(chain_rise - expected))
assert chain_error[1] < 0.03 and chain_error[1] < chain_error[0]
assert abs(level - andreev(phi_chain, T_chain)) < 0.03

# --- Finite-length energy: short limit, and a chain with 30 normal sites
assert np.allclose(matsubara_energy(PHASE[::64], 0.9, 0.0),
                   1 - andreev(PHASE[::64], 0.9), atol=1e-7)
e0, _ = chain(0.0, 0.02, 300, 15, np.sqrt(bond2))
e1, _ = chain(phi_chain, 0.02, 300, 15, np.sqrt(bond2))
long_rise = e1 - e0
long_formula = matsubara_energy(phi_chain, T_chain, 30 * 0.02 / 2)[0]
assert abs(long_rise - long_formula) < 0.03
assert abs(long_formula - expected) > 0.04   # the length effect is resolved

# --- Taylor coefficients of the potential, high-precision differentiation
mp.mp.dps = 50
for T in (0.2, 0.5, 0.9, 1.0):
    c = mp.taylor(lambda x: -mp.sqrt(1 - mp.mpf(T) * mp.sin(x / 2) ** 2), 0, 6)
    EJ = T / 4
    assert abs(c[2] / EJ - 0.5) < 1e-9
    assert abs(-24 * c[4] / EJ - quartic(T)) < 1e-8
    assert abs(720 * c[6] / EJ - sextic(T)) < 1e-6

# --- Oscillator sums from explicit ladder matrices
lower = np.diag(np.sqrt(np.arange(1, 30)), 1)
X = lower + lower.T
X4 = np.linalg.matrix_power(X, 4)
X6 = np.linalg.matrix_power(X, 6)
x4 = np.diag(X4)[:3]
x6 = np.diag(X6)[:3]
second = np.array([sum(X4[m, n] ** 2 / (m - n) for m in range(15) if m != n)
                   for n in range(3)])
n3 = np.arange(3)
assert np.allclose(x4, 6 * n3 ** 2 + 6 * n3 + 3)
bend = np.array([1, -2, 1])
assert abs(bend @ x6 - 180) < 1e-8 and abs(bend @ second - 612) < 1e-8

# --- Anharmonicity law against full diagonalization (energies in E_C)
table = []
for T in (0.01, 0.3, 0.6, 0.9, 1.0):
    row = [T, -quartic(T)]
    for ratio in (50, 8000, 32000):
        s = np.sqrt(2 / ratio)
        e01, alpha = qubit(-4 * ratio / T * andreev(PHASE, T), 1.0)
        row.append(alpha)
        if ratio > 1000:
            assert abs(alpha + quartic(T)) < 1.5 * s
            assert abs(alpha + quartic(T) + s * slope(T)) < 3 * s ** 2
            assert abs(e01 - 4 / s + quartic(T)) < 2 * s
    table.append(row)

# --- Several channels: a = 1 - 3 sum T^2 / (4 sum T)
Ts = np.array([0.9, 0.1])
a_two = 1 - 3 * (Ts ** 2).sum() / (4 * Ts.sum())
gap_big = 4 * 32000 / Ts.sum()
_, alpha_two = qubit(-gap_big * sum(andreev(PHASE, T) for T in Ts), 1.0)
assert abs(alpha_two + a_two) < 1.5 * np.sqrt(2 / 32000)

# --- Worked example: InAs nanowire with aluminium leads, rough typical values
gap_meV, C_fF, T = 0.19, 90.0, 0.9
length_nm, fermi_meV, mass, temp_mK = 150.0, 10.0, 0.023, 50.0
gap_J = gap_meV * 1e-3 * const.e
gap = gap_J / const.h / 1e9
EC = const.e ** 2 / (2 * C_fF * 1e-15) / const.h / 1e9
EJ = gap * T / 4
s = np.sqrt(2 * EC / EJ)
plasma = np.sqrt(8 * EJ * EC)
lead = -EC * quartic(T)
nexto = -EC * (quartic(T) + s * slope(T))
f01, alpha = qubit(-gap * andreev(PHASE, T), EC)
f01_half, alpha_half = qubit(-gap * andreev(PHASE, T), EC, 0.5)
vF = np.sqrt(2 * fermi_meV * 1e-3 * const.e / (mass * const.m_e))
xi_nm = const.hbar * vF / gap_J * 1e9
f01_L, alpha_L = qubit(gap * matsubara_energy(PHASE, T, length_nm / xi_nm), EC)
f01_2, alpha_2 = qubit(-gap * (andreev(PHASE, T) + andreev(PHASE, 0.1)), EC)
boltz = np.exp(-gap_J / (const.k * temp_mK * 1e-3))
nonad = (plasma / (2 * gap)) ** 2
assert abs(nonad - T * EC / (2 * gap)) < 1e-12

print("TESTS")
print(f"chain: transmission {T_chain:.4f}, phase {phi_chain/np.pi:.2f} pi")
print(f"chain: energy rise/gap {chain_rise:.4f}, Andreev formula {expected:.4f}")
print(f"chain: error/gap at gap 0.04, 0.02 hopping: {chain_error[0]:.4f}, {chain_error[1]:.4f}")
print(f"chain: bound level/gap {level:.4f}, formula {andreev(phi_chain, T_chain):.4f}")
print(f"chain with L/xi=0.30: rise/gap {long_rise:.4f}, formula {long_formula:.4f}")
print("<X^4> for n=0,1,2:", np.round(x4).astype(int))
print("<X^6> for n=0,1,2:", np.round(x6).astype(int))
print("second-order X^4 sums, n=0,1,2:", np.round(second).astype(int))
print("alpha/E_C: T, -(1-3T/4), diagonalized at E_J/E_C = 50, 8000, 32000")
for r in table:
    print(f"  {r[0]:.2f}  {r[1]:.4f}  {r[2]:.4f}  {r[3]:.4f}  {r[4]:.4f}")
print(f"two channels 0.9+0.1, ratio 32000: alpha/E_C {alpha_two:.4f}, rule {-a_two:.4f}")
print("EXAMPLE INPUTS")
print(f"gap {gap_meV} meV, capacitance {C_fF} fF, transmission {T}")
print(f"length {length_nm} nm, Fermi energy {fermi_meV} meV")
print(f"effective mass {mass} m_e, temperature {temp_mK} mK")
print("EXAMPLE RESULTS")
print(f"gap/h = {gap:.2f} GHz")
print(f"E_J/h = {EJ:.3f} GHz")
print(f"E_C/h = {EC*1e3:.1f} MHz")
print(f"E_J/E_C = {EJ/EC:.1f}")
print(f"phase variance s = {s:.4f}")
print(f"a = {quartic(T):.4f}, b = {sextic(T):.4f}, 17a^2/16-b/2 = {slope(T):.4f}")
print(f"plasma frequency = {plasma:.3f} GHz")
print(f"f01 to first order = {plasma - EC*quartic(T):.3f} GHz")
print(f"f01 diagonalized = {f01:.3f} GHz")
print(f"alpha/h leading order = {lead*1e3:.1f} MHz")
print(f"alpha/h next order = {nexto*1e3:.1f} MHz")
print(f"alpha/h diagonalized = {alpha*1e3:.1f} MHz")
print(f"alpha diagonalized = {alpha*1e9*const.h/const.e*1e6:.3f} micro-eV")
print("NEGLECTED EFFECTS")
print(f"Fermi velocity {vF/1e3:.0f} km/s, xi {xi_nm:.0f} nm, L/xi {length_nm/xi_nm:.3f}")
print(f"finite length: f01 {f01_L:.3f} GHz, alpha/h {alpha_L*1e3:.1f} MHz")
print(f"second channel T=0.1: f01 {f01_2:.3f} GHz, alpha/h {alpha_2*1e3:.1f} MHz")
print(f"offset charge 0 to 1/2: f01 shift {(f01_half-f01)*1e6:.2f} kHz")
print(f"offset charge 0 to 1/2: alpha/h shift {(alpha_half-alpha)*1e6:.2f} kHz")
print(f"thermal factor exp(-gap/kT) = {boltz:.1e}")
print(f"non-adiabatic estimate (plasma/2gap)^2 = {nonad:.1e}")
print("success")
```

It prints:

```
TESTS
chain: transmission 0.9375, phase 0.75 pi
chain: energy rise/gap 0.5390, Andreev formula 0.5530
chain: error/gap at gap 0.04, 0.02 hopping: 0.0252, 0.0140
chain: bound level/gap 0.4554, formula 0.4470
chain with L/xi=0.30: rise/gap 0.3365, formula 0.3362
<X^4> for n=0,1,2: [ 3 15 39]
<X^6> for n=0,1,2: [ 15 105 375]
second-order X^4 sums, n=0,1,2: [  42  330 1230]
alpha/E_C: T, -(1-3T/4), diagonalized at E_J/E_C = 50, 8000, 32000
  0.01  -0.9925  -1.1421  -1.0016  -0.9970
  0.30  -0.7750  -0.9238  -0.7842  -0.7796
  0.60  -0.5500  -0.6670  -0.5571  -0.5535
  0.90  -0.3250  -0.3689  -0.3276  -0.3263
  1.00  -0.2500  -0.2575  -0.2506  -0.2503
two channels 0.9+0.1, ratio 32000: alpha/E_C -0.3863, rule -0.3850
EXAMPLE INPUTS
gap 0.19 meV, capacitance 90.0 fF, transmission 0.9
length 150.0 nm, Fermi energy 10.0 meV
effective mass 0.023 m_e, temperature 50.0 mK
EXAMPLE RESULTS
gap/h = 45.94 GHz
E_J/h = 10.337 GHz
E_C/h = 215.2 MHz
E_J/E_C = 48.0
phase variance s = 0.2041
a = 0.3250, b = -0.0969, 17a^2/16-b/2 = 0.1607
plasma frequency = 4.219 GHz
f01 to first order = 4.149 GHz
f01 diagonalized = 4.145 GHz
alpha/h leading order = -69.9 MHz
alpha/h next order = -77.0 MHz
alpha/h diagonalized = -79.7 MHz
alpha diagonalized = -0.330 micro-eV
NEGLECTED EFFECTS
Fermi velocity 391 km/s, xi 1355 nm, L/xi 0.111
finite length: f01 3.572 GHz, alpha/h -58.9 MHz
second channel T=0.1: f01 4.360 GHz, alpha/h -92.2 MHz
offset charge 0 to 1/2: f01 shift -0.71 kHz
offset charge 0 to 1/2: alpha/h shift 19.13 kHz
thermal factor exp(-gap/kT) = 7.1e-20
non-adiabatic estimate (plasma/2gap)^2 = 2.1e-03
success
```
